# Surface-bound state of a layer chain with a shifted outer layer: a program that tests the result

```python
"""
Surface-bound state of a semi-infinite chain of layers.

Result under test: layers n = 0, 1, 2, ... have energy 0, except the outer
layer n = 0 with energy U; neighbouring layers are coupled by hopping t.
A bound state exists only for |U| > |t|. Then
    energy            E = U + t^2/U
    amplitude         psi_n proportional to (t/U)^n
    decay length      xi = d / ln|U/t|       (d = layer spacing)
    outer weight      Z = 1 - t^2/U^2
    edge distance     B = (|U|-|t|)^2/|U|    (from the nearest band edge)
Energies are in eV and lengths in nm unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import newton


def solve_chain(site_energies, hoppings):
    """All levels and eigenvectors of a finite chain."""
    return eigh_tridiagonal(site_energies, hoppings)


def shifted_chain(layers, shift, hop, first_hop=None, second_shift=0.0):
    sites = np.zeros(layers)
    sites[0] = shift
    sites[1] = second_shift
    hops = np.full(layers - 1, hop)
    if first_hop is not None:
        hops[0] = first_hop
    return solve_chain(sites, hops)


def edge_distance(shift, hop):
    return (abs(shift) - abs(hop))**2 / abs(shift)


# ---------- existence, energy, profile and weight by diagonalization ----------
for hop in (0.3, -0.3):
    for ratio in (0.5, 0.9, 1.0, 1.1, 1.5, -0.9, -1.1, -2.0):
        shift = ratio * abs(hop)
        levels, vectors = shifted_chain(400, shift, hop)
        outside = np.flatnonzero(np.abs(levels) > 2 * abs(hop))
        assert len(outside) == (1 if abs(ratio) > 1 else 0)
        if len(outside):
            level, state = levels[outside[0]], vectors[:, outside[0]]
            assert abs(level - (shift + hop**2 / shift)) < 1e-10
            assert abs(abs(level) - 2 * abs(hop)
                       - edge_distance(shift, hop)) < 1e-10
            assert np.allclose(state[1:9] / state[:8], hop / shift, atol=1e-7)
            assert abs(state[0]**2 - (1 - (hop / shift)**2)) < 1e-8

# States inside the band are extended: outer-layer weight falls as 1/layers.
for ratio in (1.0, 1.5):
    largest = []
    for layers in (400, 800):
        levels, vectors = shifted_chain(layers, ratio, 1.0)
        largest.append(np.max(vectors[0, np.abs(levels) < 2]**2))
    assert abs(largest[1] / largest[0] - 0.5) < 0.02

# Behaviour just above threshold; corrections are of relative order 0.02.
levels, vectors = shifted_chain(800, 1.02, 1.0)
assert abs((levels[-1] - 2) / 0.02**2 - 1) < 0.03
near_length = -1 / np.log(vectors[1, -1] / vectors[0, -1])
assert abs(near_length * 0.02 - 1) < 0.03


# ---------- spectral weight on the outer layer ----------
def outer_density(energy, shift, hop):
    root = np.sqrt(max(4 * hop**2 - energy**2, 0.0))
    return root / (2 * np.pi * (hop**2 + shift**2 - shift * energy))


for ratio in (0.6, 1.0, 1.5, -1.5):
    def weighted(angle, power):
        energy = 2 * np.cos(angle)
        return (energy**power * outer_density(energy, ratio, 1.0)
                * 2 * np.sin(angle))
    band_weight = quad(weighted, 0, np.pi, args=(0,))[0]
    second_moment = quad(weighted, 0, np.pi, args=(2,))[0]
    levels, vectors = shifted_chain(600, ratio, 1.0)
    inside = np.abs(levels) < 2
    assert abs(band_weight - np.sum(vectors[0, inside]**2)) < 1e-6
    assert abs(band_weight - min(1.0, 1 / ratio**2)) < 1e-6
    if abs(ratio) > 1:
        second_moment += (1 - 1 / ratio**2) * (ratio + 1 / ratio)**2
    assert abs(second_moment - (ratio**2 + 1)) < 1e-6

# ---------- finite films ----------
for layers in (2, 5, 10):
    critical = (layers + 1) / layers
    assert abs(shifted_chain(layers, critical, 1.0)[0][-1] - 2) < 1e-10
    assert shifted_chain(layers, 1.001 * critical, 1.0)[0][-1] > 2
    assert shifted_chain(layers, 0.999 * critical, 1.0)[0][-1] < 2


# ---------- thresholds of modified surfaces ----------
def threshold_first_hop(hop_ratio):
    return 2 - hop_ratio**2


def threshold_second_shift(r):
    return (1 + 2 * r - np.sqrt(1 + 4 * r**2)) / (2 * r)


for factor, bound in ((0.98, False), (1.02, True)):
    for hop_ratio in (0.8, 0.9, 1.1):
        trial = factor * threshold_first_hop(hop_ratio)
        top = shifted_chain(1000, trial, 1.0, first_hop=hop_ratio)[0][-1]
        assert (top > 2) == bound
    for r in (0.1, 0.3):
        trial = factor * threshold_second_shift(r)
        top = shifted_chain(1000, trial, 1.0, second_shift=r * trial)[0][-1]
        assert (top > 2) == bound

# ---------- worked example: one-orbital chain ----------
# This is not a quantitative model of the Gamma valence band of WSe2. Mixing
# with the lower interlayer band there gives a mass near 1 electron mass and
# changes the threshold and decay length two- to threefold.
t, d, U = 0.30, 0.65, 0.45           # rough hopping, rough spacing, chosen shift
film_layers = 10
E_bound = U + t**2 / U
B = edge_distance(U, t)
Z = 1 - (t / U)**2
xi = d / np.log(U / t)

u = U / t
film_level = shifted_chain(film_layers, U, t)[0][-1]
film_change = film_level - E_bound
film_formula = -t * u * (1 - u**-2)**2 * u**(-2 * film_layers)
assert abs(film_change / film_formula - 1) < 0.02

# Effective mass across the layers, from the curvature at the band top.
step = 1e-3
curvature = 2 * t * (2 * np.cos(step * d) - 2) / step**2
mass_unit = const.hbar**2 / (const.m_e * const.e * 1e-18)     # eV nm^2
mass = mass_unit / abs(curvature)
assert abs(mass / (mass_unit / (2 * t * d**2)) - 1) < 1e-5
xi_mass = np.sqrt(mass_unit / (2 * mass * B))

# Modified surfaces and second-neighbour hopping.
hop_ratio, r, t2 = 0.9, 0.1, 0.015
B_hop = shifted_chain(600, U, t, first_hop=hop_ratio * t)[0][-1] - 2 * t
B_second = shifted_chain(600, U, t, second_shift=r * U)[0][-1] - 2 * t
B_far = []
for far_hop in (t2, -t2):
    size = 400
    matrix = (np.diag(np.full(size - 1, t), 1)
              + np.diag(np.full(size - 2, far_hop), 2))
    matrix = matrix + matrix.T
    matrix[0, 0] = U
    B_far.append(eigvalsh(matrix)[-1] - (2 * t + 2 * far_hop))

# Field pulling holes inward over 100 layers: the bound state becomes a decaying
# resonance. With a field region of 5 or 250 layers the level stays discrete,
# because the flat region beyond has no band states at its energy.
field = 0.1                          # MV/cm
slope = field * 0.1 * d              # eV per layer; 1 MV/cm = 0.1 V/nm
ramp_layers = 100                    # the potential is flat beyond this layer


def resonance_condition(energy):
    z = energy - slope * ramp_layers
    self_energy = (z - 1j * np.sqrt(4 * t**2 - z**2 + 0j)) / 2
    for layer in range(ramp_layers, 0, -1):
        self_energy = t**2 / (energy - slope * layer - self_energy)
    return energy - U - self_energy


guess = E_bound + slope * (1 - Z) / Z
pole = newton(resonance_condition, guess - 0.0005j, x1=guess - 0.001j,
              tol=1e-12, maxiter=200)
width = -2 * pole.imag
assert width > 0 and abs(resonance_condition(pole)) < 1e-8
lifetime_fs = const.hbar / const.e / width * 1e15

size = 1500
sites = slope * np.minimum(np.arange(size), ramp_layers)
sites[0] = U
levels, vectors = solve_chain(sites, np.full(size - 1, t))
start = (t / U)**np.arange(size)
start /= np.linalg.norm(start)
overlap = (vectors.T @ start)**2
times = (500.0, 1500.0)              # in hbar/eV, before any end reflection
survival = [abs(np.sum(overlap * np.exp(-1j * levels * s)))**2 for s in times]
decay_rate = np.log(survival[0] / survival[1]) / (times[1] - times[0])
assert abs(decay_rate / width - 1) < 0.05   # small non-exponential remainder

# Field needed if the shift were a purely electrostatic step. The gate field
# assumes that the outer layer itself holds no charge; holes there raise it.
eps_layer, eps_gate, gate_limit = 7.0, 3.9, 10.0     # rough values
step_field = U / d * 10              # MV/cm
gate_field = step_field * eps_layer / eps_gate

# K valley: weak hopping, layer energies alternating by spin-orbit coupling.
# Only the spin whose outer layer is the upper one of the alternation is run.
t_K, split_K = 0.06, 0.46            # rough values
size = 400
sites = np.where(np.arange(size) % 2 == 0, 0.0, -split_K)
sites[0] += U
edge_K = -split_K / 2 + np.sqrt(split_K**2 / 4 + 4 * t_K**2)
plain = np.where(np.arange(size) % 2 == 0, 0.0, -split_K)
plain_top = solve_chain(plain, np.full(size - 1, t_K))[0][-1]
assert abs(plain_top - edge_K) < 1e-4
B_K = solve_chain(sites, np.full(size - 1, t_K))[0][-1] - edge_K

kT = const.k * 300 / const.e

print(f"hopping t = {t:.2f} eV, spacing d = {d:.2f} nm, shift U = {U:.2f} eV")
print(f"ratio U/t = {u:.3f}")
print(f"band edges = {-2*t:.2f} and {2*t:.2f} eV")
print(f"bound level = {E_bound:.4f} eV")
print(f"distance from band edge B = {B*1e3:.2f} meV")
print(f"amplitude ratio of next layer t/U = {t/U:.4f}")
print(f"weight on outer layer Z = {Z:.4f}")
print(f"weight left in band on outer layer = {1-Z:.4f}")
print(f"amplitude decay length = {xi:.3f} nm = {xi/d:.3f} layers")
print(f"probability decay length = {xi/2:.3f} nm")
print("Shift (eV): edge distance (meV), amplitude length (nm), outer weight")
for shift in (0.20, 0.30, 0.31, 0.35, 0.45, 0.60):
    if shift > t:
        print(f"  {shift:.2f}: {edge_distance(shift, t)*1e3:.2f}, "
              f"{d/np.log(shift/t):.2f}, {1-(t/shift)**2:.3f}")
    else:
        print(f"  {shift:.2f}: no bound state")
print(f"film of {film_layers} layers: threshold = "
      f"{t*(film_layers+1)/film_layers:.3f} eV")
print(f"film level minus semi-infinite level = {film_change*1e3:.4f} meV")
print(f"same from large-thickness formula = {film_formula*1e3:.4f} meV")
print(f"first hopping {hop_ratio:.1f} t: threshold = "
      f"{t*threshold_first_hop(hop_ratio):.3f} eV, B = {B_hop*1e3:.1f} meV")
print(f"second layer shifted by {r:.1f} U: threshold = "
      f"{t*threshold_second_shift(r):.3f} eV, B = {B_second*1e3:.1f} meV")
print(f"second-neighbour hopping +{t2*1e3:.0f} meV: B = {B_far[0]*1e3:.1f} meV")
print(f"second-neighbour hopping -{t2*1e3:.0f} meV: B = {B_far[1]*1e3:.1f} meV")
print(f"effective mass across layers = {mass:.3f} electron masses")
print(f"effective-mass decay length = {xi_mass:.3f} nm")
print(f"thermal energy at 300 K = {kT*1e3:.2f} meV, B/kT = {B/kT:.2f}")
print(f"inward field = {field:.2f} MV/cm, step per layer = {slope*1e3:.2f} meV")
print(f"resonance level in that field = {pole.real:.4f} eV")
print(f"resonance width = {width*1e3:.3f} meV, lifetime = {lifetime_fs:.0f} fs")
print(f"width from time evolution = {decay_rate*1e3:.3f} meV")
print(f"field for an electrostatic step U = {step_field:.2f} MV/cm")
print(f"relative permittivities: layers {eps_layer:.1f}, gate {eps_gate:.1f}")
print(f"field in gate insulator = {gate_field:.1f} MV/cm, "
      f"rough breakdown = {gate_limit:.0f} MV/cm")
print(f"K valley: hopping = {t_K:.2f} eV, alternation = {split_K:.2f} eV")
print(f"K valley: outer level above its bulk edge = {B_K*1e3:.0f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
hopping t = 0.30 eV, spacing d = 0.65 nm, shift U = 0.45 eV
ratio U/t = 1.500
band edges = -0.60 and 0.60 eV
bound level = 0.6500 eV
distance from band edge B = 50.00 meV
amplitude ratio of next layer t/U = 0.6667
weight on outer layer Z = 0.5556
weight left in band on outer layer = 0.4444
amplitude decay length = 1.603 nm = 2.466 layers
probability decay length = 0.802 nm
Shift (eV): edge distance (meV), amplitude length (nm), outer weight
  0.20: no bound state
  0.30: no bound state
  0.31: 0.32, 19.82, 0.063
  0.35: 7.14, 4.22, 0.265
  0.45: 50.00, 1.60, 0.556
  0.60: 150.00, 0.94, 0.750
film of 10 layers: threshold = 0.330 eV
film level minus semi-infinite level = -0.0419 meV
same from large-thickness formula = -0.0418 meV
first hopping 0.9 t: threshold = 0.357 eV, B = 28.6 meV
second layer shifted by 0.1 U: threshold = 0.270 eV, B = 61.6 meV
second-neighbour hopping +15 meV: B = 34.5 meV
second-neighbour hopping -15 meV: B = 67.8 meV
effective mass across layers = 0.301 electron masses
effective-mass decay length = 1.592 nm
thermal energy at 300 K = 25.85 meV, B/kT = 1.93
inward field = 0.10 MV/cm, step per layer = 6.50 meV
resonance level in that field = 0.6562 eV
resonance width = 0.855 meV, lifetime = 770 fs
width from time evolution = 0.855 meV
field for an electrostatic step U = 6.92 MV/cm
relative permittivities: layers 7.0, gate 3.9
field in gate insulator = 12.4 MV/cm, rough breakdown = 10 MV/cm
K valley: hopping = 0.06 eV, alternation = 0.46 eV
K valley: outer level above its bulk edge = 425 meV
ALL CHECKS PASSED
```
